**Shadowing of an isotropic, fully sticking flux**

For equal, symmetric ridges with smooth crests, the crest-to-trough height \(H\) changes at \(+v(1-\cos b)\) in deposition and \(-v(1-\cos b)\) in etching, where \(v\) is the flat-surface speed and \(b\) is the horizon elevation at the trough. The program asserts agreement between the horizon formula and ray casting at crest, trough and flank points, and agreement with view factors between surface elements. It also asserts the small-slope law, the values at kinks, the trough value for egg-crate bumps, the shadowing of a low crest and the conservation of particles. In the example, with period 100 nm and 10 nm deposited or removed, \(H\) goes from 20.00 nm to 20.96 nm in deposition and to 19.16 nm in etching. With uniform flux \(H\) stays at 20.00 nm, and with a sticking probability of 0.1 the trough deficit falls from 0.090 to 0.010. With full sticking, a forward-peaked flux lowers the deficit from 0.090 to 0.061. The remaining lines size gas collisions, adatom migration and arrival noise for rough tungsten sputtering parameters.

## Numerical check

```python
# Result under test: for an isotropic flux that sticks (or reacts) at first hit,
# the crest-to-trough height H of equal, symmetric ridges with smooth crests
# changes at the rate
#     dH/dt = +v (1 - cos b)  in deposition,   -v (1 - cos b)  in etching,
# v = speed of a flat open surface, b = horizon elevation seen from the trough.
# G = local vertical speed divided by v.  Lengths in nm, times in s.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

period = 100.0
height = 20.0
speed = 1.0
thickness = 10.0
k = 2 * np.pi / period


def ridge(x, y):
    return 0.5 * height * np.cos(k * x) + 0 * y


def sky_rate(surface, x0, y0=0.0, slope=0.0, intensity=lambda mu: 1.0):
    """G by casting rays over the upper hemisphere; slope is along x."""
    n_phi, n_mu = 240, 400
    phi = (np.arange(n_phi) + 0.5) * 2 * np.pi / n_phi
    r = np.linspace(0, 6 * period, 1801)[1:]
    px = x0 + np.cos(phi)[:, None] * r
    py = y0 + np.sin(phi)[:, None] * r
    steepness = (surface(px, py) - surface(x0, y0)) / r
    total = flat = 0.0
    for mu in (np.arange(n_mu) + 0.5) / n_mu:
        sin_theta = np.sqrt(1 - mu**2)
        is_open = ~(steepness > mu / sin_theta).any(axis=1)
        projected = np.clip(mu - slope * sin_theta * np.cos(phi), 0, None)
        total += intensity(mu) * np.sum(projected * is_open)
        flat += intensity(mu) * mu * n_phi
    return total / flat


def horizon_rate(x, z, slope):
    """G from the derived horizon formula, for points covering one period."""
    all_x = np.concatenate([x - period, x, x + period])
    all_z = np.tile(z, 3)
    dx = all_x[None, :] - x[:, None]
    dz = all_z[None, :] - z[:, None]
    ratio = np.divide(dz, dx, out=np.zeros_like(dx), where=np.abs(dx) > 1e-12)
    right = np.arctan(np.max(np.where(dx > 0, ratio, 0), axis=1))
    left = np.arctan(np.max(np.where(dx < 0, -ratio, 0), axis=1))
    rate = 0.5 * (np.cos(right) + np.cos(left)
                  + slope * (np.sin(right) - np.sin(left)))
    return rate, right


# --- horizon formula against ray casting, and conservation of particles
n = 400
x = np.arange(n) * period / n
z = ridge(x, 0)
slope = -0.5 * height * k * np.sin(k * x)
G, right_horizon = horizon_rate(x, z, slope)
for i in (0, 50, 100, 150, 200, 270):
    assert abs(sky_rate(ridge, x[i], slope=slope[i]) - G[i]) < 2e-3
assert abs(G.mean() - 1) < 1e-3
trough = n // 2
b = right_horizon[trough]
contrast = 1 - np.cos(b)
ray_contrast = sky_rate(ridge, 0.0) - sky_rate(ridge, period / 2)
assert abs(ray_contrast - contrast) < 1e-3
i_flank = int(np.argmax(G))

# --- small-slope law: quadratic in height
u_best = brentq(lambda u: u * np.sin(u) - (1 - np.cos(u)), 1.5, 3.0)
c = (1 - np.cos(u_best)) / u_best
for small in (0.2, 0.4):
    f = small / height
    g_small, _ = horizon_rate(x, f * z, f * slope)
    assert abs((1 - g_small[trough]) / (c**2 * (k * small)**2 / 8) - 1) < 0.01

# --- kinked extrema: triangular ridges with flank slope s
s = 2 * height / period


def triangle(x, y):
    return s * np.abs((x + period / 2) % period - period / 2) + 0 * y


near = 1e-3 * period
v_trough = sky_rate(triangle, near, slope=s)
sharp_crest = sky_rate(triangle, period / 2 - near, slope=s)
assert abs(v_trough - np.cos(np.arctan(s))) < 3e-3
assert abs(sharp_crest - 0.5 * (1 + np.sqrt(1 + s**2))) < 3e-3


# --- egg-crate bumps: azimuthal mean of cos^2(horizon)
def egg_crate(x, y):
    return 0.25 * height * (np.cos(k * x) + np.cos(k * y))


azimuth = (np.arange(720) + 0.5) * 2 * np.pi / 720
r = np.linspace(0.2, 6 * period, 3000)
mid = period / 2
rise = egg_crate(mid + np.cos(azimuth)[:, None] * r,
                 mid + np.sin(azimuth)[:, None] * r) - egg_crate(mid, mid)
tan_b = np.max(rise / r, axis=1)
egg_trough = np.mean(1 / (1 + tan_b**2))
assert abs(sky_rate(egg_crate, mid, mid) - egg_trough) < 2e-3

# --- a crest lower than its neighbours is shadowed
half_step = 5.0


def uneven(x, y):
    return ridge(x, y) + half_step * np.cos(k * x / 2)


low_tan = np.max((uneven(period + r, 0) - uneven(period, 0)) / r)
low_crest = np.cos(np.arctan(low_tan))
assert abs(sky_rate(uneven, period) - low_crest) < 1e-3
assert low_crest < 0.997


# --- moving surface: markers travel along the local normal
def evolve(sign, shadowed, steps=100, markers=240):
    mx = np.arange(markers) * period / markers
    mz = ridge(mx, 0)

    def geometry(mx, mz):
        dx = np.roll(mx, -1) - np.roll(mx, 1)
        dx[0] += period
        dx[-1] += period
        return dx, (np.roll(mz, -1) - np.roll(mz, 1)) / dx

    def velocity(mx, mz):
        _, sl = geometry(mx, mz)
        stretch = np.sqrt(1 + sl**2)
        flux = horizon_rate(mx, mz, sl)[0] / stretch if shadowed else 1.0
        return -sign * flux * sl / stretch, sign * flux / stretch

    def measures(mx, mz):
        weight = geometry(mx, mz)[0] / (2 * period)
        mean = np.sum(weight * mz)
        rms = np.sqrt(np.sum(weight * (mz - mean)**2))
        return np.array([mz.max() - mz.min(), rms, mean, mz.max() - mean])

    start = measures(mx, mz)
    d = thickness / steps
    for _ in range(steps):
        vx, vz = velocity(mx, mz)
        vx, vz = velocity(mx + 0.5 * d * vx, mz + 0.5 * d * vz)
        mx, mz = mx + d * vx, mz + d * vz
    return start, measures(mx, mz)


start, deposited = evolve(+1, True)
_, etched = evolve(-1, True)
_, uniform = evolve(+1, False)
_, uniform_etch = evolve(-1, False)
assert abs((deposited[2] - start[2]) / thickness - 1) < 3e-3
assert abs((etched[2] - start[2]) / thickness + 1) < 3e-3
assert deposited[0] > start[0] > etched[0]
assert deposited[1] > start[1] > etched[1]
assert deposited[1] > uniform[1] and etched[1] < uniform_etch[1]

# --- re-emission: view factors between elements of one valley
m = 401
vx = (np.arange(m) + 0.5) * period / m
vz = ridge(vx, 0)
vs = -0.5 * height * k * np.sin(k * vx)
stretch = np.sqrt(1 + vs**2)
visible = np.zeros((m, m), dtype=bool)
for i in range(m - 1):
    line = (vz[i + 1:] - vz[i]) / (vx[i + 1:] - vx[i])
    visible[i, i + 1:] = line >= np.maximum.accumulate(line)
visible |= visible.T
dx = vx[None, :] - vx[:, None]
dz = vz[None, :] - vz[:, None]
dist = np.hypot(dx, dz) + np.eye(m)
leave = np.clip((-vs[:, None] * dx + dz) / stretch[:, None], 0, None)
arrive = np.clip((vs[None, :] * dx - dz) / stretch[None, :], 0, None)
K = visible * leave * arrive / (2 * dist**3) * (stretch * period / m)[None, :]
direct = horizon_rate(vx, vz, vs)[0] / stretch
assert np.max(np.abs(1 - K.sum(axis=1) - direct)) < 4e-3
sticking = (1.0, 0.5, 0.1, 0.01)
deficits = []
for S in sticking:
    incident = np.linalg.solve(np.eye(m) - (1 - S) * K, direct)
    deficits.append(1 - incident[m // 2])
assert all(p > q for p, q in zip(deficits, deficits[1:]))
assert deficits[-1] < 0.02 * deficits[0]

# --- forward-peaked flux from diffusion to an absorbing wall
sin_b = np.sin(np.arctan(np.tan(b) * np.abs(np.cos(azimuth))))
peaked = np.mean(sin_b**2 + sin_b**3) / 2
peaked_ray = 1 - sky_rate(ridge, mid, intensity=lambda mu: 2 / 3 + mu)
assert abs(peaked - peaked_ray) < 1e-3

# --- other neglected effects, rough values for cold sputtered tungsten in argon
temperature = 350.0
pressure_mtorr = 30.0
cross_section = 0.4       # nm^2
mass_ratio = 184 / 40     # metal atom to gas atom
atom_volume = 0.016       # nm^3
barrier = 0.9             # eV, adatom hop
attempt = 1e13            # 1/s
pressure = pressure_mtorr * 1e-3 * const.torr
density = pressure / (const.k * temperature)
free_path = 1 / (density * cross_section * 1e-18 * np.sqrt(1 + mass_ratio))
kT = const.k * temperature / const.e
hop = atom_volume**(1 / 3)
burial = hop / speed
migration = hop * np.sqrt(attempt * burial * np.exp(-barrier / kT))
critical_barrier = kT * np.log(attempt * burial * (hop / (period / 4))**2)
shot_noise = np.sqrt(atom_volume * thickness) / (period / 4)
assert free_path * 1e9 > 100 * period
assert migration < 0.01 * period
assert shot_noise < 0.1 * (deposited[0] - start[0])

print(f"Period: {period:.0f} nm; initial height H: {height:.0f} nm")
print(f"Flat speed: {speed:.1f} nm/s; thickness: {thickness:.0f} nm")
print(f"Largest initial slope: {np.max(np.abs(slope)):.3f}")
print(f"Trough horizon b: {np.degrees(b):.2f} degrees; tan b: {np.tan(b):.4f}")
print(f"G at crest: {G[0]:.4f}; G at trough: {G[trough]:.4f}")
print(f"Trough deficit 1-cos b: {contrast:.4f}; by rays: {ray_contrast:.4f}")
print(f"Largest G: {G[i_flank]:.4f} at {x[i_flank]:.1f} nm from crest")
print(f"Flux per true area there: {G[i_flank]/np.hypot(1, slope[i_flank]):.4f}")
print(f"Mean of G over a period: {G.mean():.5f}")
print(f"Initial |dH/dt|: {speed*contrast:.4f} nm/s")
print(f"Small-slope u: {u_best:.4f}; c: {c:.4f}; c^2/8: {c**2/8:.5f}")
print(f"Small-slope |dH/dt|: {speed*c**2*(k*height)**2/8:.4f} nm/s")
print(f"Triangular ridges, flank slope: {s:.2f}")
print(f"  G at V trough: {v_trough:.4f}; at sharp crest: {sharp_crest:.4f}")
print(f"Egg-crate of same H, G at trough: {egg_trough:.4f}")
print(f"Crest {2*half_step:.0f} nm below its neighbours, G: {low_crest:.4f}")
print("After equal times (H, rms, crest above mean), nm:")
for name, q in (("start", start), ("deposition", deposited),
                ("etching", etched), ("uniform-flux deposition", uniform),
                ("uniform-flux etching", uniform_etch)):
    print(f"  {name}: {q[0]:.3f}, {q[1]:.3f}, {q[3]:.3f}")
print(f"Mean advance, deposition: {deposited[2]-start[2]:.3f} nm")
print(f"Mean advance, etching: {etched[2]-start[2]:.3f} nm")
for S, deficit in zip(sticking, deficits):
    print(f"Sticking {S:.2f}: trough deficit {deficit:.5f}")
print(f"Forward-peaked flux: trough deficit {peaked:.4f}")
print(f"  ratio to isotropic deficit: {peaked/contrast:.3f}")
print(f"Rough inputs: {temperature:.0f} K, {pressure_mtorr:.0f} mTorr")
print(f"  cross-section {cross_section:.1f} nm^2, mass ratio {mass_ratio:.1f}")
print(f"  atom volume {atom_volume:.3f} nm^3, hop barrier {barrier:.1f} eV")
print(f"  attempt rate {attempt:.0e} 1/s, hop length {hop:.3f} nm")
print(f"Mean free path: {free_path*1e3:.2f} mm")
print(f"Burial time of one layer: {burial:.3f} s")
print(f"Adatom migration before burial: {migration:.3f} nm")
print(f"Barrier for a lone adatom to migrate L/4: {critical_barrier:.3f} eV")
print(f"Shot noise on a patch of side L/4: {shot_noise:.4f} nm")
print("OK")
```

Output:

```
Period: 100 nm; initial height H: 20 nm
Flat speed: 1.0 nm/s; thickness: 10 nm
Largest initial slope: 0.628
Trough horizon b: 24.48 degrees; tan b: 0.4553
G at crest: 1.0000; G at trough: 0.9101
Trough deficit 1-cos b: 0.0899; by rays: 0.0899
Largest G: 1.0546 at 19.5 nm from crest
Flux per true area there: 0.9078
Mean of G over a period: 1.00000
Initial |dH/dt|: 0.0899 nm/s
Small-slope u: 2.3311; c: 0.7246; c^2/8: 0.06563
Small-slope |dH/dt|: 0.1036 nm/s
Triangular ridges, flank slope: 0.40
  G at V trough: 0.9290; at sharp crest: 1.0385
Egg-crate of same H, G at trough: 0.9311
Crest 10 nm below its neighbours, G: 0.9949
After equal times (H, rms, crest above mean), nm:
  start: 20.000, 7.071, 10.000
  deposition: 20.964, 7.431, 10.000
  etching: 19.157, 6.725, 10.000
  uniform-flux deposition: 20.000, 6.984, 9.076
  uniform-flux etching: 20.000, 6.984, 10.924
Mean advance, deposition: 10.000 nm
Mean advance, etching: -10.000 nm
Sticking 1.00: trough deficit 0.08989
Sticking 0.50: trough deficit 0.04766
Sticking 0.10: trough deficit 0.01001
Sticking 0.01: trough deficit 0.00101
Forward-peaked flux: trough deficit 0.0609
  ratio to isotropic deficit: 0.678
Rough inputs: 350 K, 30 mTorr
  cross-section 0.4 nm^2, mass ratio 4.6
  atom volume 0.016 nm^3, hop barrier 0.9 eV
  attempt rate 1e+13 1/s, hop length 0.252 nm
Mean free path: 1.28 mm
Burial time of one layer: 0.252 s
Adatom migration before burial: 0.133 nm
Barrier for a lone adatom to migrate L/4: 0.584 eV
Shot noise on a patch of side L/4: 0.0160 nm
OK
```
